# Nitrogen-15 shift of a Ti–N stretch: leading order and first correction

## 1. What dimensions and scaling fix

A titanium–dimethylamide bond has a stretching band at $\nu=590\ \mathrm{cm^{-1}}$. By how much does the band fall when $^{14}$N is replaced by $^{15}$N? Define the shift as positive for a fall:

$$\Delta=\nu(^{14}\mathrm N)-\nu(^{15}\mathrm N).$$

Take harmonic motion, with force constants that do not depend on the isotope. The second assumption is the Born–Oppenheimer picture: the electrons set the potential, and the nuclear masses do not enter it.

For two bodies, Ti of mass $M$ and a partner of mass $m$ on a spring $k$, the one combination of $k$ and a mass with the dimension of frequency is $\sqrt{k/m}$. Hence $\nu=\sqrt{k/m}\,\phi(m/M)$, with $\phi$ a dimensionless function. In the ratio $\nu'/\nu$ (prime: labelled) the spring constant cancels. The shift is therefore $\nu$ times a function of mass ratios, and no force constant is needed.

For any harmonic molecule, multiplying all masses by $\lambda$ multiplies every frequency by $\lambda^{-1/2}$. The logarithmic sensitivities to the separate masses thus add up to $-\tfrac12$:

$$\sum_i\frac{\partial\ln\nu}{\partial\ln m_i}=-\frac12 .$$

The question becomes what share of this $\tfrac12$ belongs to nitrogen.

## 2. The two reference cases

Let $z_{\rm Ti}$ and $z$ be the displacements along the bond. Newton's equations are $M\ddot z_{\rm Ti}=k(z-z_{\rm Ti})$ and $m\ddot z=-k(z-z_{\rm Ti})$. Divide each by its mass and subtract:

$$\ddot q=-k\left(\frac1m+\frac1M\right)q,\qquad q=z-z_{\rm Ti}.$$

So $\omega^2=k/\mu$ with $\mu=Mm/(M+m)$ and $\omega=2\pi c\nu$. At fixed $k$,

$$\boxed{\Delta=\nu\left(1-\sqrt{\mu/\mu'}\right)}$$

**Bare nitrogen.** With $M=47.948$ u and $m=14.003\to15.000$ u, $\mu$ goes from 10.838 to 11.426 u, and $\Delta=15.38\ \mathrm{cm^{-1}}$.

**Rigid dimethylamide.** The partner is now the whole N(CH$_3$)$_2$ group, $m_L=44.050\to45.047$ u. Then $\mu$ goes from 22.958 to 23.226 u, and $\Delta=3.41\ \mathrm{cm^{-1}}$.

The wavenumber is held at 590 cm$^{-1}$ in both cases, so the implied force constants differ: 222 N/m for bare N and 471 N/m for the rigid group.

## 3. Leading order: the kinetic share of nitrogen

The small parameter is the logarithmic mass change

$$\varepsilon=\ln\frac{m_N'}{m_N}=0.06878 .$$

For a mode with displacements $v_i$ and force-constant matrix $K$,

$$\omega^2=\frac{v^{T}Kv}{\sum_i m_iv_i^2}.$$

This quotient is stationary with respect to $v$ at a normal mode, so to first order the change of $v$ does not contribute. Only the explicit mass matters. Since $dm_N/d\varepsilon=m_N$,

$$\frac{d\omega^2}{d\varepsilon}=-\omega^2\frac{m_Nv_N^2}{\sum_i m_iv_i^2}=-\omega^2 f .$$

All atoms oscillate at the same frequency, so velocities are proportional to displacements and $f$ is the share of the kinetic energy carried by N. From $d\ln\omega^2=2\,d\ln\nu$,

$$\frac{d\ln\nu}{d\varepsilon}=-\frac f2,\qquad \Delta\simeq\frac{\nu f\varepsilon}{2}.$$

The shares of all atoms add up to 1, as the scaling rule requires.

For bare N, zero total momentum gives $Mz_{\rm Ti}=-m_Nz$. The kinetic energies of N and Ti are then in the ratio $m_Nz^2:m_N^2z^2/M$, and

$$f_{\rm bare}=\frac{1}{1+m_N/M}=\frac{M}{M+m_N}=0.774 .$$

In the rigid case the ligand has the share $M/(M+m_L)$, of which N holds the part $m_N/m_L$:

$$f_{\rm rigid}=\frac{M}{M+m_L}\,\frac{m_N}{m_L}=0.166 .$$

The leading-order shifts are $590\times0.774\times0.06878/2=15.70$ and, likewise, $3.36\ \mathrm{cm^{-1}}$. The rigid shift is small because most of the moving mass is unlabelled.

Because $0\le f\le1$, integrating $d\ln\nu/d\varepsilon\ge-\tfrac12$ gives $\nu'/\nu\ge\sqrt{m_N/m_N'}$. No harmonic mode at 590 cm$^{-1}$ can shift by more than $590(1-\sqrt{14.003/15.000})\approx20\ \mathrm{cm^{-1}}$.

## 4. The first correction

The share $f$ itself changes with the nitrogen mass. Let $g=d\ln f/d\varepsilon$ at the unlabelled mass. Integrating $-f/2$ with $f(\varepsilon)\simeq f(1+g\varepsilon)$ gives

$$\ln\frac{\nu'}{\nu}=-\frac{f\varepsilon}{2}-\frac{fg\varepsilon^2}{4}+O(\varepsilon^3).$$

Call the right side $L$. Then $\Delta/\nu=1-e^{L}=-L-L^2/2+\dots$, and $L^2=f^2\varepsilon^2/4$ to this order. Collecting terms,

$$\boxed{\Delta=\frac{\nu f\varepsilon}{2}\left[1+\varepsilon\left(\frac g2-\frac f4\right)+O(\varepsilon^2)\right]}$$

For bare N, $\ln f=\ln M-\ln(M+m_N)$, so $g=-m_N/(M+m_N)=-(1-f)=-0.226$. The bracket is $1+0.06878(-0.113-0.194)=0.979$, and 15.70 becomes 15.37 cm$^{-1}$, against 15.38 from the full formula.

For the rigid group, $m_L$ grows by the same amount as $m_N$, so

$$g=1-\frac{m_N}{M+m_L}-\frac{m_N}{m_L}=1-0.152-0.318=0.530 .$$

The bracket is $1+0.06878(0.265-0.041)=1.015$, and 3.36 becomes 3.41 cm$^{-1}$, in agreement with the full formula. The corrections have opposite signs. The term $-f/4$, from the curvature of $1-e^{L}$, is always negative. For bare N it is the larger part ($-0.194$ against $-0.113$), and $g$ adds to it, since extra mass lowers the share of a bare N. Within a rigid group extra mass raises the share of N, and $g/2=0.265$ outweighs $f/4=0.041$.

## 5. A ligand that can deform

The rigid value looks like a lower limit. A simple model shows that it is not.

Let N lie on the Ti–N axis, with two methyl groups as point masses $m_C=15.023$ u in a plane containing the axis. The C–N–C angle is 111°, so each N–C bond makes $\varphi=55.5^\circ$ with the axis. Each methyl is held by a stiffness $k_s$ along its bond and $k_b$ across it. Consider the motion symmetric about the axis, in which Ti and N move along it.

If N moves by $z$, its components along and across an N–C bond are $z\cos\varphi$ and $z\sin\varphi$. Let $s$ be the methyl displacement along the bond. Then

$$-m_C\omega^2s=-k_s(s-z\cos\varphi)\ \Rightarrow\ s=h_s\,z\cos\varphi,\qquad h_s=\frac{1}{1-m_C\omega^2/k_s}.$$

The displacement across the bond is likewise $b=h_b\,z\sin\varphi$, with $k_b$ in place of $k_s$.

The springs pull on N with the reaction forces. By the methyl equation, the force along each bond is $k_s(s-z\cos\varphi)=m_C\omega^2s$, and likewise the force across it is $k_b(b-z\sin\varphi)=m_C\omega^2b$. Their components along the axis carry the factors $\cos\varphi$ and $\sin\varphi$. The equation for N is therefore

$$-m_N\omega^2z=-k(z-z_{\rm Ti})+2m_C\omega^2(s\cos\varphi+b\sin\varphi).$$

Solving for the Ti–N force,

$$k(z-z_{\rm Ti})=\omega^2Pz,\qquad P=m_N+2m_C\left(h_s\cos^2\varphi+h_b\sin^2\varphi\right).$$

The ligand acts on Ti as one dynamic mass $P$. The Ti equation, $-M\omega^2z_{\rm Ti}=k(z-z_{\rm Ti})$, gives $z_{\rm Ti}=-Pz/M$, and hence $k=\omega^2MP/(M+P)$. Vanishing stiffnesses give $h_s=h_b=0$ and $P=m_N$, the bare atom. Infinite stiffnesses give $h_s=h_b=1$ and $P=m_L$, the rigid group.

Adding the kinetic energies of N, the methyls and Ti yields

$$f=\frac{m_N}{m_N+2m_C(h_s^2\cos^2\varphi+h_b^2\sin^2\varphi)+P^2/M}.$$

Take $k_s=500$ N/m and $k_b=60$ N/m as rough typical values. At 590 cm$^{-1}$, $\omega^2=20.51$ N/(m u), so $m_C\omega^2=308$ N/m. Then $h_s=1/(1-0.616)\approx2.61$ and $h_b=1/(1-5.14)\approx-0.24$. Along the bond the methyl overshoots N, being driven below its own resonance. Across the bond it is driven above resonance and moves slightly the other way.

With $\cos^2\varphi=0.321$ and $\sin^2\varphi=0.679$, $P=34.2$ u and

$$f=\frac{14.0}{14.0+66.7+24.4}=0.133 .$$

The leading-order shift is about 2.7 cm$^{-1}$. Diagonalizing the model for both isotopes gives 2.80 cm$^{-1}$, below the rigid value. The leading-order value lies 3 to 4% below the full one, a relative difference of order $\varepsilon$, as expected.

The nearness to 3.41 cm$^{-1}$ hides two opposing effects. In each case below, $k$ is readjusted to keep 590 cm$^{-1}$.

- Soft stretch, rigid bend ($h_b=1$): the overshooting methyls take kinetic energy from N, and the shift is 1.68 cm$^{-1}$.
- Rigid stretch, soft bend ($h_s=1$): N moves without the full methyl mass, and the shift is 8.85 cm$^{-1}$.

A shift near 3 cm$^{-1}$ is thus compatible with a rigid ligand but does not prove one. With $k_b=60$ N/m, the shift runs from 2.03 cm$^{-1}$ at $k_s=450$ N/m to 3.98 cm$^{-1}$ at 600 N/m. Changing $k_b$ from 30 to 100 N/m at $k_s=500$ N/m moves it only from 2.71 to 2.88 cm$^{-1}$.

The expansion needs the isotopic change to be small compared with the distance to other modes of the same symmetry. At $k_s=500$ and $k_b=60$ N/m the nearest other vibration of this symmetry is about 310 cm$^{-1}$ away, so the condition is met. With the same $k_b$ it is still met as $k_s$ approaches $m_C\omega^2=308$ N/m, but the character of the mode changes: $h_s$ diverges and the share of N goes to zero. The ratio of the Ti and methyl kinetic energies then tends to $2m_C\cos^2\varphi/M=0.20$, so the methyls carry about five sixths of the kinetic energy and Ti the rest. The mode is then mainly an N–C stretch, and the name "Ti–N stretch" no longer describes it.

## 6. Four ligands on one titanium

Let four equal ligands of mass $m$ sit along tetrahedral unit vectors $\mathbf e_i$, all labelled, with no direct coupling between them. If $s_i$ is a ligand displacement along $\mathbf e_i$ and $\mathbf R$ that of Ti, the bond extension is $q_i=s_i-\mathbf e_i\cdot\mathbf R$. From $m\ddot s_i=-kq_i$ and $M\ddot{\mathbf R}=k\sum_jq_j\mathbf e_j$,

$$\ddot q_i=-k\left[\frac{q_i}{m}+\frac1M\sum_j(\mathbf e_i\cdot\mathbf e_j)q_j\right].$$

Since $\mathbf e_i\cdot\mathbf e_j=-\tfrac13$ for $i\ne j$, the sum equals $\tfrac43q_i-\tfrac13\sum_jq_j$. Two cases follow; for each, the shift is computed with the unlabelled band placed at 590 cm$^{-1}$.

- All $q_i$ equal: the sum vanishes, Ti is at rest, and $\omega^2=k/m$. The shift is 19.95 cm$^{-1}$ for bare N and 6.57 cm$^{-1}$ for rigid ligands.
- $\sum_jq_j=0$ (three modes): $\omega^2=k\,[1/m+4/(3M)]$. The shifts are 14.29 and 2.94 cm$^{-1}$.

The three modes move Ti against its ligands and are infrared active; the symmetric one leaves the dipole moment at zero. The diatomic estimates of 15 and 3 cm$^{-1}$ therefore suit the infrared band. For the symmetric stretch, which is seen in Raman scattering, the rigid estimate nearly doubles. For deformable ligands with Ti at rest the term $P^2/M$ drops out of $f$. If the symmetric band itself is placed at 590 cm$^{-1}$, the stiffnesses $k_s=500$ and $k_b=60$ N/m give $f=14.0/(14.0+66.7)=0.173$, a leading-order shift of 3.5 cm$^{-1}$. Placing each band at 590 cm$^{-1}$, however, requires a different $k$ for each. With the single $k$ that puts the infrared band at 590 cm$^{-1}$, the symmetric stretch of rigid ligands lies at 396 cm$^{-1}$ and shifts by 4.40 cm$^{-1}$. That of deformable ligands lies at 504 cm$^{-1}$, further below the methyl resonance, where $h_s\approx1.8$ and $f\approx0.29$; it shifts by 5.15 cm$^{-1}$, about twice the 2.59 cm$^{-1}$ of the infrared band in the same model.

## 7. The real precursor

The model is a sketch of titanium tetrakis(dimethylamide), a liquid precursor for TiN films; it is not tested here against a calculation or spectrum of the molecule itself. The force constants above are rough typical values, not a fit to this molecule. Ligand rigidity is open to doubt: giving it up moves the estimate for a single ligand from 3.4 to between about 2 and 4 cm$^{-1}$ for $k_s$ from 450 to 600 N/m. The range follows the window chosen: at $k_b=60$ N/m the shift is 1.2 cm$^{-1}$ for $k_s=400$ N/m and 4.8 cm$^{-1}$ for 700 N/m. Real ligands also twist and couple to one another, which the model omits, and planar amide groups lower the symmetry below tetrahedral, so the three infrared modes need not stay degenerate.

Anharmonicity matters less. For a Morse bond of depth $D$ (in cm$^{-1}$), the fundamental is $\nu=\omega_e-\omega_e^2/(2D)$, where $\omega_e$ is the harmonic wavenumber. With $r=\sqrt{\mu/\mu'}$, labelling changes $\omega_e$ to $r\omega_e$ at fixed $D$, so

$$\Delta=\omega_e(1-r)-(\omega_e-\nu)(1-r^2)=(1-r)\left[\nu-r(\omega_e-\nu)\right].$$

A rough depth of 3.5 eV gives $\omega_e=596.3$ cm$^{-1}$ and shifts of 15.22 and 3.38 cm$^{-1}$, about 1% below the harmonic values.

Band width is a further obstacle to the measurement. In the rigid diatomic model, replacing $^{48}$Ti by the minor natural isotope $^{46}$Ti raises the band by 6.10 cm$^{-1}$, more than the rigid nitrogen shift. With the deformable ligand of section 5 ($k_s=500$, $k_b=60$ N/m) the rise is about 3 cm$^{-1}$, close to the nitrogen shift in that model. At a delivery temperature of roughly 330 K, the first excited level has a Boltzmann factor of 0.076. In the Morse model its hot band lies $\omega_e-\nu=6.3$ cm$^{-1}$ below the fundamental; hot bands from the more populated low-frequency modes of the real molecule lie outside this one-bond model. Both features occur in the labelled and the unlabelled sample, so they broaden the band much more than they alter the difference. Band centres must be compared under equal conditions, and $f=2\Delta/(\nu\varepsilon)$ then gives the nitrogen share to leading order.

## Calculated quantities

```
Ti-N wavenumber, input: 590 cm^-1
mass 48Ti: 47.948 u
mass 14N, 15N: 14.003, 15.000 u
mass CH3: 15.023 u
mass N(CH3)2, 14N and 15N: 44.050, 45.047 u
reduced mass bare, 14N and 15N: 10.838, 11.426 u
reduced mass rigid, 14N and 15N: 22.958, 23.226 u
force constant bare: 222 N/m
force constant rigid: 471 N/m
SHIFT bare N: 15.38 cm^-1
SHIFT rigid N(CH3)2: 3.41 cm^-1
ratio of the two shifts: 4.51
15N wavenumber bare, rigid: 574.6, 586.6 cm^-1
ln(m15/m14): 0.06878
N kinetic share bare, rigid: 0.774, 0.166
first-order shift bare, rigid: 15.70, 3.36 cm^-1
model C-N-C angle: 111 degrees
model N-C stretch, bend: 500, 60 N/m
methyl/N follow factor, along bond: 2.606
methyl/N follow factor, across bond: -0.242
dynamic ligand mass: 34.19 u
flexible model Ti-N constant: 409 N/m
flexible model N kinetic share: 0.133
flexible model shift: 2.80 cm^-1
shift, soft stretch and rigid bend: 1.68 cm^-1
shift, rigid stretch and soft bend: 8.85 cm^-1
shift at stretch 450, bend 60 N/m: 2.03 cm^-1
shift at stretch 550, bend 60 N/m: 3.44 cm^-1
shift at stretch 600, bend 60 N/m: 3.98 cm^-1
shift at stretch 500, bend 30 N/m: 2.71 cm^-1
shift at stretch 500, bend 100 N/m: 2.88 cm^-1
four ligands, IR-active, bare: 14.29 cm^-1
four ligands, IR-active, rigid: 2.94 cm^-1
four ligands, symmetric, bare: 19.95 cm^-1
four ligands, symmetric, rigid: 6.57 cm^-1
Morse well depth, input: 3.5 eV
Morse harmonic wavenumber: 596.3 cm^-1
Morse shift bare, rigid: 15.22, 3.38 cm^-1
rise for 46Ti, rigid ligand: 6.10 cm^-1
temperature, input: 330 K
Boltzmann factor of first excited level: 0.076
```
